# How pore diffusion disguises activation energy and reaction order: a program that tests the result

```python
"""
Pore diffusion disguises the kinetics of a porous catalyst slab.
Result under test: at large Thiele modulus the measured activation energy is
(E + E_D)/2 and the measured order is (n + 1)/2; for first order at any modulus
phi the effectiveness is tanh(phi)/phi.
Symbols: L half-thickness, c concentration, c_s its value at the faces,
local rate = k*c_ref*(c/c_ref)**n, D effective diffusivity,
E and E_D activation energies of k and D, phi = L*sqrt(k/D).
The simulated rates come from a finite-volume solution of the balance
D c'' = local rate, which uses none of the formulas under test.
"""
import numpy as np
from scipy.constants import R
from scipy.linalg import solve_banded

E = 100e3            # J/mol
T_REF = 500.0        # K
K_REF = 1.0          # 1/s at T_REF
D_REF = 1e-6         # m^2/s at T_REF
L0 = 1e-3            # m
C_REF = 10.0         # mol/m^3
E_D_ACTIVATED = 40e3  # J/mol, contrasting case


def rate_constant(T):
    return K_REF * np.exp(-E / R * (1 / T - 1 / T_REF))


def knudsen(T):
    return D_REF * np.sqrt(T / T_REF)


def activated(T):
    return D_REF * np.exp(-E_D_ACTIVATED / R * (1 / T - 1 / T_REF))


def solve_pellet(k, D, L, c_s, n, cells=2000):
    """Mean rate per volume and centre concentration, by Newton iteration."""
    h = L / cells
    a = D / h**2
    diagonal = np.full(cells, 2 * a)
    diagonal[0] = a              # no flux through the centre plane
    diagonal[-1] = 3 * a         # face lies half a cell away
    source = np.zeros(cells)
    source[-1] = 2 * a * c_s
    bands = np.full((3, cells), -a)
    c = np.full(cells, float(c_s))
    for iteration in range(400):
        local = k * C_REF * (c / C_REF)**n
        slope = n * local / c
        bands[1] = diagonal + slope
        new = solve_banded((1, 1), bands, source - local + slope * c)
        new = np.maximum(np.maximum(new, 0.1 * c), 1e-20 * c_s)
        change = np.max(np.abs(new - c)) / c_s
        c = new
        if iteration >= 25 and change < 1e-8:
            break
    else:
        raise RuntimeError("pellet balance did not converge")
    return np.mean(k * C_REF * (c / C_REF)**n), c[0]


def measured_rate(T, n=1.0, c_s=C_REF, L=L0, diffusivity=knudsen):
    return solve_pellet(rate_constant(T), diffusivity(T), L, c_s, n)[0]


def measured_energy(T, n=1.0, diffusivity=knudsen, fixed_pressure=False):
    hot, cold = T + 0.5, T - 0.5
    c_hot = C_REF * T / hot if fixed_pressure else C_REF
    c_cold = C_REF * T / cold if fixed_pressure else C_REF
    r_hot = measured_rate(hot, n, c_hot, diffusivity=diffusivity)
    r_cold = measured_rate(cold, n, c_cold, diffusivity=diffusivity)
    return -R * np.log(r_hot / r_cold) / (1 / hot - 1 / cold)


def measured_order(T, n):
    up = measured_rate(T, n, C_REF * 1.01)
    down = measured_rate(T, n, C_REF / 1.01)
    return np.log(up / down) / (2 * np.log(1.01))


def size_exponent(T, n):
    up = measured_rate(T, n, L=L0 * 1.01)
    down = measured_rate(T, n, L=L0 / 1.01)
    return np.log(up / down) / (2 * np.log(1.01))


print(f"chemical activation energy E = {E/1e3:.0f} kJ/mol")
print(f"half-thickness L = {L0*1e3:.1f} mm")
print(f"at {T_REF:.0f} K: k = {K_REF:.1f} 1/s, D = {D_REF:.1e} m^2/s")
print(f"surface and reference concentration = {C_REF:.0f} mol/m^3")

# First order: effectiveness, energy and observable group at each temperature
print("First order, D proportional to sqrt(T):")
for T in (400.0, 500.0, 600.0, 700.0):
    k, D = rate_constant(T), knudsen(T)
    phi = L0 * np.sqrt(k / D)
    rate = measured_rate(T)
    eta = rate / (k * C_REF)
    assert abs(eta / (np.tanh(phi) / phi) - 1) < 5e-4
    energy = measured_energy(T)
    E_D = R * T / 2
    formula = (E + E_D) / 2 + (E - E_D) * phi / np.sinh(2 * phi)
    assert abs(energy - formula) < 20.0
    group = rate * L0**2 / (D * C_REF)
    assert abs(group / (phi * np.tanh(phi)) - 1) < 5e-4
    print(f" T = {T:.0f} K: k = {k:.4g} 1/s, D = {D:.3e} m^2/s, phi = {phi:.4g}")
    print(f"   effectiveness = {eta:.4f}, rate = {rate:.4g} mol/(m^3 s)")
    print(f"   measured energy = {energy/1e3:.2f} kJ/mol,"
          f" rate*L^2/(D*c_s) = {group:.4g}")

# Strong pore diffusion for several chemical orders
T_HOT = 700.0
E_D_HOT = R * T_HOT / 2
print(f"Strong pore diffusion at {T_HOT:.0f} K, E_D = {E_D_HOT/1e3:.2f} kJ/mol:")
for n in (0.5, 1.0, 2.0):
    k, D = rate_constant(T_HOT), knudsen(T_HOT)
    rate, centre = solve_pellet(k, D, L0, C_REF, n)
    general_phi = L0 * np.sqrt((n + 1) * k / (2 * D))
    eta = rate / (k * C_REF)
    order = measured_order(T_HOT, n)
    energy = measured_energy(T_HOT, n)
    assert centre / C_REF < 0.02
    assert abs(eta * general_phi - 1) < 1e-3
    assert abs(order - (n + 1) / 2) < 2e-3
    assert abs(energy - (E + E_D_HOT) / 2) < 60.0
    print(f" n = {n:.1f}: general modulus = {general_phi:.2f},"
          f" effectiveness = {eta:.5f}")
    print(f"   measured order = {order:.3f}, energy = {energy/1e3:.2f} kJ/mol,"
          f" centre c/c_s = {centre/C_REF:.1e}")

# tanh(Phi)/Phi is only approximate for other orders at intermediate modulus
reference = np.tanh(1.0)
print(f"General modulus 1: tanh(1)/1 = {reference:.4f}")
for n in (0.5, 2.0):
    k = 2 * D_REF / ((n + 1) * L0**2)
    eta = solve_pellet(k, D_REF, L0, C_REF, n)[0] / (k * C_REF)
    deviation = reference / eta - 1
    assert 0.01 < abs(deviation) < 0.10
    print(f" n = {n:.1f}: simulated effectiveness = {eta:.4f},"
          f" error of tanh form = {100*deviation:+.1f} %")

# Between the limits the pellet-size exponent fixes both distortions
s = size_exponent(T_REF, 2.0)
order = measured_order(T_REF, 2.0)
energy = measured_energy(T_REF, 2.0)
E_D = R * T_REF / 2
assert -0.95 < s < -0.05
assert abs(order - (2.0 + s / 2)) < 1e-3
assert abs(energy - (E + (E - E_D) * s / 2)) < 20.0
print(f"Second order at {T_REF:.0f} K: size exponent s = {s:.4f}")
print(f"   measured order = {order:.4f}, energy = {energy/1e3:.2f} kJ/mol")

# Halving the pellet thickness
gain_cold = measured_rate(400.0, L=L0 / 2) / measured_rate(400.0)
gain_hot = measured_rate(T_HOT, L=L0 / 2) / measured_rate(T_HOT)
assert abs(gain_cold - 1) < 5e-3 and abs(gain_hot - 2) < 5e-3
print(f"Rate gain on halving L, first order: {gain_cold:.4f} at 400 K,"
      f" {gain_hot:.4f} at 700 K")


# Straight Arrhenius plots in both regimes
def arrhenius_fit(temperatures):
    x = 1 / temperatures
    y = np.log([measured_rate(T) for T in temperatures])
    gradient, intercept = np.polyfit(x, y, 1)
    return -R * gradient, intercept, np.corrcoef(x, y)[0, 1]**2


cold_E, _, cold_r2 = arrhenius_fit(np.linspace(380, 420, 9))
hot_E, hot_intercept, hot_r2 = arrhenius_fit(np.linspace(620, 700, 9))
assert cold_r2 > 0.9999 and hot_r2 > 0.9999
assert abs(cold_E - E) < 1e3
assert abs(hot_E - (E + R * 660 / 2) / 2) < 200.0
excess = np.exp(hot_intercept - hot_E / (R * 400)) / measured_rate(400.0)
assert excess > 5
print(f"Arrhenius fit 380-420 K: {cold_E/1e3:.2f} kJ/mol,"
      f" 1 - r^2 = {1-cold_r2:.1e}")
print(f"Arrhenius fit 620-700 K: {hot_E/1e3:.2f} kJ/mol,"
      f" 1 - r^2 = {1-hot_r2:.1e}")
print(f"Hot fit extrapolated to 400 K / simulated rate = {excess:.1f}")

# Activated diffusion: the energy is averaged, not halved
energy = measured_energy(T_HOT, diffusivity=activated)
phi = L0 * np.sqrt(rate_constant(T_HOT) / activated(T_HOT))
assert abs(energy - (E + E_D_ACTIVATED) / 2) < 30.0
print(f"Activated diffusion, E_D = {E_D_ACTIVATED/1e3:.0f} kJ/mol, 700 K:"
      f" phi = {phi:.2f}, measured energy = {energy/1e3:.2f} kJ/mol")

# Fixed gas pressure instead of fixed surface concentration
for n in (1.0, 2.0):
    at_concentration = measured_energy(T_HOT, n)
    at_pressure = measured_energy(T_HOT, n, fixed_pressure=True)
    shift = at_pressure - at_concentration
    assert abs(shift + (n + 1) / 2 * R * T_HOT) < 30.0
    print(f"Fixed pressure, n = {n:.0f}, 700 K: energy = {at_pressure/1e3:.2f}"
          f" kJ/mol, shift = {shift/1e3:.2f} kJ/mol")

print("every check passed")
```

Running it gives:

```
chemical activation energy E = 100 kJ/mol
half-thickness L = 1.0 mm
at 500 K: k = 1.0 1/s, D = 1.0e-06 m^2/s
surface and reference concentration = 10 mol/m^3
First order, D proportional to sqrt(T):
 T = 400 K: k = 0.002445 1/s, D = 8.944e-07 m^2/s, phi = 0.05229
   effectiveness = 0.9991, rate = 0.02443 mol/(m^3 s)
   measured energy = 99.91 kJ/mol, rate*L^2/(D*c_s) = 0.002731
 T = 500 K: k = 1 1/s, D = 1.000e-06 m^2/s, phi = 1
   effectiveness = 0.7616, rate = 7.616 mol/(m^3 s)
   measured energy = 78.04 kJ/mol, rate*L^2/(D*c_s) = 0.7616
 T = 600 K: k = 55.1 1/s, D = 1.095e-06 m^2/s, phi = 7.092
   effectiveness = 0.1410, rate = 77.69 mol/(m^3 s)
   measured energy = 51.25 kJ/mol, rate*L^2/(D*c_s) = 7.092
 T = 700 K: k = 965.6 1/s, D = 1.183e-06 m^2/s, phi = 28.57
   effectiveness = 0.0350, rate = 338 mol/(m^3 s)
   measured energy = 51.45 kJ/mol, rate*L^2/(D*c_s) = 28.57
Strong pore diffusion at 700 K, E_D = 2.91 kJ/mol:
 n = 0.5: general modulus = 24.74, effectiveness = 0.04042
   measured order = 0.750, energy = 51.45 kJ/mol, centre c/c_s = 1.0e-20
 n = 1.0: general modulus = 28.57, effectiveness = 0.03501
   measured order = 1.000, energy = 51.45 kJ/mol, centre c/c_s = 7.8e-13
 n = 2.0: general modulus = 34.99, effectiveness = 0.02858
   measured order = 1.500, energy = 51.45 kJ/mol, centre c/c_s = 9.2e-03
General modulus 1: tanh(1)/1 = 0.7616
 n = 0.5: simulated effectiveness = 0.8069, error of tanh form = -5.6 %
 n = 2.0: simulated effectiveness = 0.7265, error of tanh form = +4.8 %
Second order at 500 K: size exponent s = -0.5825
   measured order = 1.7088, energy = 71.48 kJ/mol
Rate gain on halving L, first order: 1.0007 at 400 K, 2.0000 at 700 K
Arrhenius fit 380-420 K: 99.89 kJ/mol, 1 - r^2 = 1.9e-07
Arrhenius fit 620-700 K: 51.37 kJ/mol, 1 - r^2 = 2.0e-07
Hot fit extrapolated to 400 K / simulated rate = 18.5
Activated diffusion, E_D = 40 kJ/mol, 700 K: phi = 7.86, measured energy = 70.00 kJ/mol
Fixed pressure, n = 1, 700 K: energy = 45.63 kJ/mol, shift = -5.82 kJ/mol
Fixed pressure, n = 2, 700 K: energy = 42.72 kJ/mol, shift = -8.73 kJ/mol
every check passed
```
